# The long-range C6 coefficient of the VV10 correlation functional: a numerical check

```python
# RESULT UNDER TEST (Rydberg atomic units: hbar = 1, m = 1/2, e^2 = 2)
# The VV10 nonlocal correlation energy of two distant densities A and B tends to
#   -C6/R^6,  C6 = 24 * int_A int_B n n' / [w w' (w + w')],
# and the next term for spherical densities is -C8/R^8 with
#   C8 = 24 * int int n n'/[w w'(w+w')] * [5(r^2+r'^2) - k/w - k'/w' - (k+k')/(w+w')].
# n: electron density; w: local frequency, w^2 = wg^2 + wp^2/3;
# wp^2 = 16 pi n; wg^2 = 4 C |grad n / n|^4; k = b vF^2/wp, vF = 2 (3 pi^2 n)^(1/3).
# R: distance of the centres; r, r': distances from the own centre.
# pyscf works in Hartree units; energies from it are doubled to give rydberg.
import numpy as np
from scipy import constants
from pyscf import ao2mo, gto, scf
from pyscf.dft import numint

B_VV10, C_VV10 = 5.9, 0.0093
PI = np.pi
LIBRARY_CUT = getattr(numint, "NLC_REMOVE_ZERO_RHO_GRID_THRESHOLD", 1e-8)

# ---------- sodium atom, unrestricted Hartree-Fock ----------
basis = [[0, [0.008 * 2.2**i, 1.0]] for i in range(22)]
basis += [[1, [0.02 * 2.3**i, 1.0]] for i in range(12)]
basis += [[2, [0.03 * 2.5**i, 1.0]] for i in range(5)]
mol = gto.M(atom="Na 0 0 0", basis={"Na": basis}, spin=1, verbose=0)
mf = scf.UHF(mol)
mf.chkfile = None
mf.conv_tol = 1e-11
mf.max_cycle = 100
mf.kernel()
assert mf.converged
occupied = np.hstack([mf.mo_coeff[s][:, mf.mo_occ[s] > 0] for s in (0, 1)])


def density_gauss(points):
    ao = mol.eval_gto("GTOval_sph_deriv1", np.ascontiguousarray(points))
    psi = ao[0] @ occupied
    n = np.sum(psi**2, axis=1)
    grad = np.array([2 * np.sum(psi * (ao[i] @ occupied), axis=1)
                     for i in (1, 2, 3)])
    return n, grad


# Gaussians cannot give the exponential tail: beyond r_join the density is
# continued as r^power exp(-decay r), with density and slope continuous and
# the decay set by the energy of the highest occupied orbital.
r_join = 12.0
e_homo = mf.mo_energy[0][mf.mo_occ[0] > 0].max()
decay = 2 * np.sqrt(-2 * e_homo)
n_join, g_join = density_gauss(np.array([[0.0, 0.0, r_join]]))
power = r_join * (g_join[2, 0] / n_join[0] + decay)


def density_na(points):
    n, grad = density_gauss(points)
    rad = np.linalg.norm(points, axis=1)
    out = rad > r_join
    ro = rad[out]
    n[out] = n_join[0] * (ro / r_join)**power * np.exp(-decay * (ro - r_join))
    grad[:, out] = n[out] * (power / ro - decay) * points[out].T / ro
    return n, grad


def density_h(points):
    rad = np.linalg.norm(points, axis=1)
    n = np.exp(-2 * rad) / PI
    return n, -2 * n * points.T / rad


def frequencies(n, grad, b=B_VV10):
    """Local frequency w and short-range term k, in rydberg units."""
    slope = np.sqrt(np.sum(grad**2, axis=0)) / n
    wp2 = 16 * PI * n
    w = np.sqrt(4 * C_VV10 * slope**4 + wp2 / 3)
    v_fermi = 2 * (3 * PI**2 * n) ** (1 / 3)
    return w, b * v_fermi**2 / np.sqrt(wp2)


def kernel(s2, w1, k1, w2, k2):
    g1 = w1 * s2 + k1
    g2 = w2 * s2 + k2
    return -24 / (g1 * g2 * (g1 + g2))


def radial_grid(count, r_min=1e-3, r_max=30.0):
    x, wx = np.polynomial.legendre.leggauss(count)
    half = 0.5 * np.log(r_max / r_min)
    rad = r_min * np.exp(half * (x + 1))
    return rad, wx * half * rad**3          # weight for r^2 dr


def space_grid(n_r, n_theta, n_phi):
    rad, wr = radial_grid(n_r)
    c, wc = np.polynomial.legendre.leggauss(n_theta)
    phi = (np.arange(n_phi) + 0.5) * 2 * PI / n_phi
    rr, cc, pp = np.meshgrid(rad, c, phi, indexing="ij")
    sn = np.sqrt(1 - cc**2)
    pts = np.stack([rr * sn * np.cos(pp), rr * sn * np.sin(pp), rr * cc], -1)
    wt = wr[:, None, None] * wc[None, :, None] * np.full(n_phi, 2 * PI / n_phi)
    return pts.reshape(-1, 3), wt.ravel()


# ---------- coefficients from the derived formulas (radial sums) ----------
def radial_data(density, grid, b=B_VV10, cut=0.0):
    """Charges, w, k and radii on a radial grid; densities below cut dropped."""
    rad, wr = grid
    n, grad = density(np.outer(rad, [0.0, 0.0, 1.0]))
    w, k = frequencies(n, grad, b)
    return 4 * PI * wr * n * (n >= cut), w, k, rad


def coefficients(data_a, data_b):
    """C6, and the size part and the short-range part of C8."""
    qa, wa, ka, ra = [v[:, None] for v in data_a]
    qb, wb, kb, rb = [v[None, :] for v in data_b]
    pair = 24 * qa * qb / (wa * wb * (wa + wb))
    size = (pair * 5 * (ra**2 + rb**2)).sum()
    short = -(pair * (ka / wa + kb / wb + (ka + kb) / (wa + wb))).sum()
    return pair.sum(), size, short


N_RADIAL = 200
grid = radial_grid(N_RADIAL)
r = grid[0]
on_axis = np.outer(r, [0.0, 0.0, 1.0])
na, hyd = radial_data(density_na, grid), radial_data(density_h, grid)
charge = na[0].sum()
assert abs(radial_data(density_gauss, grid)[0].sum() - 11) < 1e-5
assert abs(charge - 11) < 1e-4 and abs(hyd[0].sum() - 1) < 1e-5
tilted = np.outer(r, np.array([1.0, 2.0, 2.0]) / 3)
n_axis, g_axis = density_na(on_axis)
assert np.allclose(density_na(tilted)[0], n_axis, rtol=1e-3)
tail_slope = (-g_axis[2] / n_axis)[r > 6]
assert tail_slope.min() > 0.5 and tail_slope.max() < 1.5

c6, c8_size, c8_short = coefficients(na, na)
c8 = c8_size + c8_short
c6_nah = coefficients(na, hyd)[0]
na_fine = radial_data(density_na, radial_grid(400))
c6_fine = coefficients(na_fine, na_fine)[0]
assert abs(c6_fine / c6 - 1) < 1e-3, (c6, c6_fine)
c6_old = []
for count in (70, 100):
    old = radial_data(density_gauss, radial_grid(count, 1e-4, 35.0))
    c6_old.append(coefficients(old, old)[0])

# ---------- imaginary-frequency integral against the double sum ----------
x, wx = np.polynomial.legendre.leggauss(60)
u = 0.5 * (1 + x) / (1 - x)
du = wx / (1 - x)**2


def alpha_local(data, freq):
    return 4 * np.sum(data[0] / (data[1]**2 + freq**2))


alpha_na_u = np.array([alpha_local(na, f) for f in u])
alpha_h_u = np.array([alpha_local(hyd, f) for f in u])
c6_cp = 3 / PI * np.sum(du * alpha_na_u**2)
assert abs(c6_cp / c6 - 1) < 1e-6
assert abs(3 / PI * np.sum(du * alpha_na_u * alpha_h_u) / c6_nah - 1) < 1e-6

# ---------- independent VV10 code on three-dimensional grids ----------
xyz, weight = space_grid(N_RADIAL, 4, 4)
rho_na = np.vstack([density_na(xyz)[0][None], density_na(xyz)[1]])
rho_h = np.vstack([density_h(xyz)[0][None], density_h(xyz)[1]])
# keep only points that the library keeps, so that weights and densities match
keep = rho_na[0] >= LIBRARY_CUT
keep_h = rho_h[0] >= LIBRARY_CUT
far = np.array([120.0, 180.0, 270.0])


def library_energy(rho_a, keep_a, rho_b, keep_b, distance, b):
    """Cross terms of the functional from pyscf, in rydberg."""
    xa, xb = xyz[keep_a], xyz[keep_b] + np.array([0.0, 0.0, distance])
    ra, rb = rho_a[:, keep_a], rho_b[:, keep_b]
    va, vb = weight[keep_a], weight[keep_b]
    pars = (b, C_VV10)
    total = 0.0
    for rt, xt, vt, rs, xs, vs in ((ra, xa, va, rb, xb, vb), (rb, xb, vb, ra, xa, va)):
        with_source = numint._vv10nlc(rt, xt, rs, vs, xs, pars)[0]
        no_source = numint._vv10nlc(rt, xt, rs[:, :8], 0 * vs[:8], xs[:8], pars)[0]
        total += np.sum(vt * rt[0] * (with_source - no_source))
    return 2 * total


def library_coefficients(rho_a, keep_a, rho_b, keep_b, b):
    y = [-library_energy(rho_a, keep_a, rho_b, keep_b, d, b) * d**6 for d in far]
    return np.linalg.solve(np.vander(far**-2, 3, increasing=True), y)


lib = library_coefficients(rho_na, keep, rho_na, keep, B_VV10)
b_other = 2 * B_VV10
lib_b = library_coefficients(rho_na, keep, rho_na, keep, b_other)
lib_h = library_coefficients(rho_na, keep, rho_h, keep_h, B_VV10)

na_cut = radial_data(density_na, grid, cut=LIBRARY_CUT)
na_cut_b = radial_data(density_na, grid, b_other, LIBRARY_CUT)
h_cut = radial_data(density_h, grid, cut=LIBRARY_CUT)
cut6, cut_size, cut_short = coefficients(na_cut, na_cut)
_, _, cut_short_b = coefficients(na_cut_b, na_cut_b)
cut6_nah = coefficients(na_cut, h_cut)[0]
na_b = radial_data(density_na, grid, b_other)
c8_b = sum(coefficients(na_b, na_b)[1:])
assert abs(lib[0] / cut6 - 1) < 1e-3, (lib[0], cut6, c6)
assert abs(lib_b[0] / cut6 - 1) < 1e-3, (lib_b[0], cut6, c6)
assert abs(lib_h[0] / cut6_nah - 1) < 1e-3, (lib_h[0], cut6_nah)
assert abs(cut6 / c6 - 1) < 1e-3, (cut6, c6)      # dropped tail is harmless
# the two parts of C8 have opposite signs, so errors are measured by one part
assert abs(lib[1] - cut_size - cut_short) < 0.01 * cut_size, (lib, cut_size, cut_short)
assert abs(lib_b[1] - cut_size - cut_short_b) < 0.01 * cut_size, (lib_b, cut_short_b)
assert abs(c8_b - c8) > 0.03 * c8_size            # b does act on the next term

# ---------- bound |n n' Phi| <= (12/k0^3) (n n')^(3/4), k = k0 n^(1/6) ----------
rng = np.random.default_rng(1)
n1, n2 = 10 ** rng.uniform(-12, 2, (2, 20000))
slope1, slope2 = rng.uniform(0, 3, (2, 20000))
dist2 = 10 ** rng.uniform(-8, 3, 20000)
k0 = frequencies(np.array([1.0]), np.zeros((3, 1)))[1][0]
f1 = frequencies(n1, (n1 * slope1)[None])
f2 = frequencies(n2, (n2 * slope2)[None])
bound_ratio = (-n1 * n2 * kernel(dist2, *f1, *f2)
               / (12 / k0**3 * (n1 * n2)**0.75))
assert bound_ratio.max() <= 1 + 1e-10

# ---------- full functional of the superposed density ----------
N_SUPER = 140
xo, wo = space_grid(N_SUPER, 16, 1)
xi, wi = space_grid(N_SUPER, 16, 4)
no, go = density_na(xo)
ni, gi = density_na(xi)
qo, qi = wo * no, wi * ni
own_o, own_i = frequencies(no, go), frequencies(ni, gi)


def superposed(distance):
    """Separated-density cross energy and the extra energy due to overlap."""
    shift = np.array([0.0, 0.0, distance])
    nb, gb = density_na(xo - shift)
    tot_o = frequencies(no + nb, go + gb)
    nb, gb = density_na(xi - shift)
    tot_i = frequencies(ni + nb, gi + gb)
    xb = xi * np.array([1.0, 1.0, -1.0]) + shift   # mirror image: atom B
    cross = extra = 0.0
    for part in np.array_split(np.arange(len(xo)), 40):
        p = xo[part]
        own = [f[part, None] for f in own_o]
        tot = [f[part, None] for f in tot_o]
        p2 = np.sum(p**2, axis=1)[:, None]
        d_ab = np.maximum(p2 + np.sum(xb**2, axis=1) - 2 * p @ xb.T, 0)
        d_aa = np.maximum(p2 + np.sum(xi**2, axis=1) - 2 * p @ xi.T, 0)
        phi_sep = kernel(d_ab, *own, *own_i)
        change = kernel(d_ab, *tot, *tot_i) - phi_sep
        change += kernel(d_aa, *tot, *tot_i) - kernel(d_aa, *own, *own_i)
        cross += qo[part] @ (phi_sep @ qi)
        extra += qo[part] @ (change @ qi)
    return cross, extra


near = [16.0, 24.0, 32.0, 96.0]
table = [superposed(d) for d in near]
overlap = [abs(t[1]) for t in table]
assert overlap[2] / overlap[1] < (near[1] / near[2])**8, overlap
assert overlap[2] / overlap[0] < (near[0] / near[2])**8, overlap
same_nodes = radial_data(density_na, radial_grid(N_SUPER))
s6, s_size, s_short = coefficients(same_nodes, same_nodes)
d_last = near[-1]
rest = -sum(table[-1]) * d_last**6 - s6 - (s_size + s_short) / d_last**2
assert abs(rest) < 0.1 * s_size / d_last**2, (rest, s6, s_size, s_short)

# ---------- time-dependent Hartree-Fock reference for the same atom ----------
# Response matrices A and B over occupied-virtual pairs, built in memory.
eri = mol.intor("int2e", aosym="s8")
occ = [mf.mo_coeff[s][:, mf.mo_occ[s] > 0] for s in (0, 1)]
vir = [mf.mo_coeff[s][:, mf.mo_occ[s] == 0] for s in (0, 1)]
gaps = [mf.mo_energy[s][mf.mo_occ[s] == 0][None, :]
        - mf.mo_energy[s][mf.mo_occ[s] > 0][:, None] for s in (0, 1)]


def integrals(*orbitals):
    shape = [c.shape[1] for c in orbitals]
    return ao2mo.incore.general(eri, orbitals, compact=False).reshape(shape)


def same_spin(s):
    size = gaps[s].size
    coulomb = integrals(occ[s], vir[s], occ[s], vir[s])
    direct = integrals(occ[s], occ[s], vir[s], vir[s]).transpose(0, 2, 1, 3)
    a = (coulomb - direct).reshape(size, size) + np.diag(gaps[s].ravel())
    b = (coulomb - coulomb.transpose(2, 1, 0, 3)).reshape(size, size)
    return a, b


(a_up, b_up), (a_dn, b_dn) = same_spin(0), same_spin(1)
mixed = integrals(occ[0], vir[0], occ[1], vir[1]).reshape(gaps[0].size, gaps[1].size)
a_mat = np.block([[a_up, mixed], [mixed.T, a_dn]])
b_mat = np.block([[b_up, mixed], [mixed.T, b_dn]])

# A - B acting on a random vector, against an exchange build in the basis
for s, diff in ((0, a_up - b_up), (1, a_dn - b_dn)):
    trial = rng.standard_normal(gaps[s].shape)
    dm_trial = occ[s] @ trial @ vir[s].T
    dm_trial = dm_trial - dm_trial.T
    exchange = scf.hf.dot_eri_dm(eri, dm_trial, hermi=0)[1]
    expected = gaps[s] * trial - occ[s].T @ exchange @ vir[s]
    error = np.abs(diff @ trial.ravel() - expected.ravel()).max()
    assert error < 1e-7 * np.abs(expected).max(), error

z_ao = mol.intor("int1e_r")[2]
dip = np.concatenate([(occ[s].T @ z_ao @ vir[s]).ravel() for s in (0, 1)])
plus, minus_inv = a_mat + b_mat, np.linalg.inv(a_mat - b_mat)


def alpha_tdhf(freq_ry):
    return 2 * dip @ np.linalg.solve(plus + (freq_ry / 2)**2 * minus_inv, dip)


xt, wt = np.polynomial.legendre.leggauss(24)
ut = 0.5 * (1 + xt) / (1 - xt)
c6_tdhf = 3 / PI * np.sum(wt / (1 - xt)**2 * np.array([alpha_tdhf(f) for f in ut])**2)
alpha0_tdhf = alpha_tdhf(0.0)

field = 2e-4
h_field = mf.get_hcore() + field * z_ao
mf_field = scf.UHF(mol)
mf_field.chkfile = None
mf_field.get_hcore = lambda *args: h_field
mf_field.conv_tol = 1e-11
mf_field.conv_tol_grad = 1e-7
mf_field.max_cycle = 60
mf_field.kernel(dm0=mf.make_rdm1())
dm_field = mf_field.make_rdm1()
alpha0_field = -np.sum((dm_field[0] + dm_field[1]) * z_ao) / field
assert abs(alpha0_field / alpha0_tdhf - 1) < 2e-3, (alpha0_field, alpha0_tdhf)

# ---------- derived quantities and output ----------
alpha0 = alpha_local(na, 0.0)
outer = r > 2.0
share = 4 * np.sum(na[0][outer] / na[1][outer]**2) / alpha0
w_mean = 4 * c6 / (3 * alpha0**2)
w_mean_tdhf = 4 * c6_tdhf / (3 * alpha0_tdhf**2)
light_speed = 2 / constants.fine_structure

print(f"VV10 parameters: b = {B_VV10}, C = {C_VV10} (dimensionless)")
print(f"Na UHF total energy = {2 * mf.e_tot:.4f} Ry; highest orbital = {2 * e_homo:.4f} Ry")
print(f"Tail beyond {r_join} bohr: decay = {decay:.4f} bohr^-1, power of r = {power:.3f}")
print(f"Na electrons on radial grid = {charge:.6f}")
print("Local frequencies of Na: r (bohr), n (bohr^-3), wg, wp/sqrt3, w0, kappa")
for radius in (0.5, 1.0, 2.0, 3.0, 4.0, 6.0, 10.0):
    nn, gg = density_na(np.array([[0.0, 0.0, radius]]))
    w0, kap = frequencies(nn, gg)
    wp3 = np.sqrt(16 * PI * nn[0] / 3)
    wg = np.sqrt(4 * C_VV10) * (np.linalg.norm(gg) / nn[0])**2
    print(f"  {radius:5.1f} {nn[0]:.3e} {wg:.4f} {wp3:.4f} {w0[0]:.4f} {kap[0]:.4f}"
          "  (last four: Ry; kappa: Ry bohr^2)")
print(f"Electrons summed over grid nodes beyond 2 bohr (no panel edge there) = {na[0][outer].sum():.4f}")
print(f"Share of local static polarizability from grid nodes beyond 2 bohr = {share:.4f}")
print(f"C6 Na-Na, double integral = {c6:.2f} Ry bohr^6 = {c6 / 2:.2f} hartree bohr^6")
print(f"C6 Na-Na, twice as many radial points = {c6_fine:.2f} Ry bohr^6")
print(f"C6 Na-Na, Gaussian tail, 70 and 100 points = {c6_old[0]:.2f}, {c6_old[1]:.2f} Ry bohr^6")
print(f"C6 Na-Na, densities below {LIBRARY_CUT:.0e} dropped = {cut6:.2f} Ry bohr^6")
print(f"C6 Na-Na, frequency integral = {c6_cp:.2f} Ry bohr^6")
print(f"C6 Na-Na, library VV10 at large R = {lib[0]:.2f} Ry bohr^6")
print(f"C6 Na-Na, library with b = {b_other}: {lib_b[0]:.2f} Ry bohr^6")
print(f"C6 Na-H: double integral = {c6_nah:.3f}, library = {lib_h[0]:.3f} Ry bohr^6")
print(f"C8 Na-Na: size part = {c8_size:.4e}, kappa part = {c8_short:.4e} Ry bohr^8")
print(f"C8 Na-Na: formula = {c8:.4e}, library = {lib[1]:.4e} Ry bohr^8")
print(f"C8 with b = {b_other}: formula = {c8_b:.4e}, library = {lib_b[1]:.4e} Ry bohr^8")
print(f"Largest sampled ratio of |n n' Phi| to its bound = {bound_ratio.max():.4f}")
print("Na-Na energies, nonlocal correlation term only (Ry): R (bohr), -C6/R^6, with C8 term, separated, overlap, full (last three: coarse angular grid, not converged to all digits shown; smallest nonzero overlap: order of magnitude only)")
for d, (cross, extra) in zip(near, table):
    lead = -c6 / d**6
    print(f"  {d:4.0f} {lead:.4e} {lead - c8 / d**8:.4e} {cross:.4e}"
          f" {extra:.4e} {cross + extra:.4e}")
print(f"Distance where C8 term equals C6 term in size = {np.sqrt(abs(c8) / c6):.2f} bohr")
print(f"Static polarizability: VV10 local model = {alpha0:.2f} bohr^3")
print(f"Static polarizability: TDHF = {alpha0_tdhf:.2f} bohr^3")
print(f"Static polarizability: finite-field UHF = {alpha0_field:.2f} bohr^3")
print(f"C6 Na-Na, TDHF = {c6_tdhf:.1f} Ry bohr^6 = {c6_tdhf / 2:.1f} hartree bohr^6")
print(f"Ratio C6(VV10)/C6(TDHF) = {c6 / c6_tdhf:.4f}")
print(f"Mean frequency 4 C6/(3 alpha^2): VV10 = {w_mean:.4f} Ry, TDHF = {w_mean_tdhf:.4f} Ry")
print(f"Retardation length c/w: VV10 = {light_speed / w_mean:.0f} bohr,"
      f" TDHF = {light_speed / w_mean_tdhf:.0f} bohr")
print("PASS")
```

Running it gives:

```
VV10 parameters: b = 5.9, C = 0.0093 (dimensionless)
Na UHF total energy = -323.7160 Ry; highest orbital = -0.3644 Ry
Tail beyond 12.0 bohr: decay = 1.2073 bohr^-1, power of r = 1.669
Na electrons on radial grid = 11.000003
Local frequencies of Na: r (bohr), n (bohr^-3), wg, wp/sqrt3, w0, kappa
    0.5 2.964e+00 1.9682 7.0477 7.3174 38.1841  (last four: Ry; kappa: Ry bohr^2)
    1.0 4.192e-01 3.4076 2.6501 4.3168 27.5607  (last four: Ry; kappa: Ry bohr^2)
    2.0 9.220e-03 1.5046 0.3930 1.5551 14.5885  (last four: Ry; kappa: Ry bohr^2)
    3.0 2.357e-03 0.0818 0.1987 0.2149 11.6222  (last four: Ry; kappa: Ry bohr^2)
    4.0 1.209e-03 0.1038 0.1423 0.1762 10.3988  (last four: Ry; kappa: Ry bohr^2)
    6.0 2.227e-04 0.1658 0.0611 0.1767 7.8435  (last four: Ry; kappa: Ry bohr^2)
   10.0 3.989e-06 0.2154 0.0082 0.2155 4.0120  (last four: Ry; kappa: Ry bohr^2)
Electrons summed over grid nodes beyond 2 bohr (no panel edge there) = 1.0250
Share of local static polarizability from grid nodes beyond 2 bohr = 0.9865
C6 Na-Na, double integral = 1530.60 Ry bohr^6 = 765.30 hartree bohr^6
C6 Na-Na, twice as many radial points = 1530.60 Ry bohr^6
C6 Na-Na, Gaussian tail, 70 and 100 points = 1533.95, 1530.87 Ry bohr^6
C6 Na-Na, densities below 1e-08 dropped = 1530.54 Ry bohr^6
C6 Na-Na, frequency integral = 1530.60 Ry bohr^6
C6 Na-Na, library VV10 at large R = 1530.54 Ry bohr^6
C6 Na-Na, library with b = 11.8: 1530.54 Ry bohr^6
C6 Na-H: double integral = 105.038, library = 105.035 Ry bohr^6
C8 Na-Na: size part = 3.4705e+05, kappa part = -2.2557e+05 Ry bohr^8
C8 Na-Na: formula = 1.2147e+05, library = 1.2140e+05 Ry bohr^8
C8 with b = 11.8: formula = -1.0410e+05, library = -1.0420e+05 Ry bohr^8
Largest sampled ratio of |n n' Phi| to its bound = 1.0000
Na-Na energies, nonlocal correlation term only (Ry): R (bohr), -C6/R^6, with C8 term, separated, overlap, full (last three: coarse angular grid, not converged to all digits shown; smallest nonzero overlap: order of magnitude only)
    16 -9.1231e-05 -1.1951e-04 -1.0496e-04 -2.5651e-05 -1.3061e-04
    24 -8.0093e-06 -9.1128e-06 -9.1294e-06 -3.8191e-07 -9.5113e-06
    32 -1.4255e-06 -1.5360e-06 -1.5372e-06 -1.7534e-09 -1.5390e-06
    96 -1.9554e-09 -1.9722e-09 -1.9723e-09 0.0000e+00 -1.9723e-09
Distance where C8 term equals C6 term in size = 8.91 bohr
Static polarizability: VV10 local model = 102.75 bohr^3
Static polarizability: TDHF = 190.06 bohr^3
Static polarizability: finite-field UHF = 190.07 bohr^3
C6 Na-Na, TDHF = 3931.2 Ry bohr^6 = 1965.6 hartree bohr^6
Ratio C6(VV10)/C6(TDHF) = 0.3893
Mean frequency 4 C6/(3 alpha^2): VV10 = 0.1933 Ry, TDHF = 0.1451 Ry
Retardation length c/w: VV10 = 1418 bohr, TDHF = 1889 bohr
PASS
```
